# B-Splines from Divided Differences: Recursion, Smoothness and Boundary Conditions: a numerical check

```python
# B-splines of order k (degree k-1) on nondecreasing knots t.
# Definition under test: B_i(x) = (t[i+k]-t[i]) * divided difference over
# t[i..i+k] of the truncated power (t-x)_+^(k-1), right-continuous in x.
# Results under test: Cox-de Boor recursion, derivative formula, support,
# positivity, partition of unity on the basic interval, and the law that a knot
# occurring m times in a spline leaves k-1-m continuous derivatives.
# Application: s-wave delta shell V = -g delta(r-r0) in a box of radius R,
# atomic units, where the radial function P has a kink at r0.
from math import perm, factorial, prod, tanh
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.constants import physical_constants


def splines(t, k, x, left=False):
    """All B-splines at x by recursion; left=True gives left limits."""
    if left:
        b = [float(t[i] < x <= t[i + 1]) for i in range(len(t) - 1)]
    else:
        b = [float(t[i] <= x < t[i + 1]) for i in range(len(t) - 1)]
    for q in range(2, k + 1):
        new = []
        for i in range(len(t) - q):
            value = 0.0
            if t[i + q - 1] > t[i]:
                value += (x - t[i]) * b[i] / (t[i + q - 1] - t[i])
            if t[i + q] > t[i + 1]:
                value += (t[i + q] - x) * b[i + 1] / (t[i + q] - t[i + 1])
            new.append(value)
        b = new
    return np.array(b)


def slopes(t, k, x, left=False):
    """First derivatives from the derivative formula."""
    low = splines(t, k - 1, x, left)
    d = [low[i] / (t[i + k - 1] - t[i]) if t[i + k - 1] > t[i] else 0.0
         for i in range(len(low))]
    return (k - 1) * (np.array(d[:-1]) - np.array(d[1:]))


def definition(own, x):
    """One spline from its definition. The divided difference is found as the
    functional that maps 1, t, ..., t^(k-1) to 0 and t^k to 1."""
    k = len(own) - 1
    nodes = [(xi, r) for xi in sorted(set(own)) for r in range(own.count(xi))]
    moments = [[perm(j, r) * xi ** (j - r) if j >= r else 0.0
                for xi, r in nodes] for j in range(k + 1)]
    weight = np.linalg.solve(np.array(moments), np.eye(k + 1)[k])
    total = sum(w * perm(k - 1, r) * (xi - x) ** (k - 1 - r)
                for w, (xi, r) in zip(weight, nodes) if xi > x)
    return (own[-1] - own[0]) * total


def piece_derivatives(own, lo, hi, at):
    """Derivatives 0..k-1 at 'at' of the polynomial piece living on (lo, hi),
    reconstructed from values of the definition."""
    k = len(own) - 1
    xs = np.linspace(lo, hi, k + 2)[1:-1]
    values = np.array([definition(own, x) for x in xs])
    c = np.linalg.solve(np.vander(xs - at, k, increasing=True), values)
    return c * np.array([factorial(p) for p in range(k)])


k = 4
t = [0.] * 4 + [1.] + [2.] * 2 + [3.] * 3 + [5.] * 4 + [6.] + [7.] * 4
n = len(t) - k
own_knots = [t[i:i + k + 1] for i in range(n)]
breaks = sorted(set(t))

# Recursion against definition, inside intervals, at knots, and outside.
points = list(np.linspace(-0.93, 7.91, 41)) + breaks
gap_recursion = max(abs(splines(t, k, x)[i] - definition(own_knots[i], x))
                    for x in points for i in range(n))
assert gap_recursion < 1e-9

# Support, positivity and derivative formula, all against the definition.
gap_slope = 0.0
for own, i in zip(own_knots, range(n)):
    for lo, hi in zip(breaks[:-1], breaks[1:]):
        mid = 0.5 * (lo + hi)
        value = definition(own, mid)
        if own[0] < mid < own[-1]:
            assert value > 1e-6
        else:
            assert abs(value) < 1e-9
        exact_slope = piece_derivatives(own, lo, hi, mid)[1]
        gap_slope = max(gap_slope, abs(exact_slope - slopes(t, k, mid)[i]))
assert gap_slope < 1e-8

# Partition of unity, from the definition; then knots without repeated ends.
gap_unity = max(abs(sum(definition(o, x) for o in own_knots) - 1)
                for x in np.linspace(0, 6.99, 50))
assert gap_unity < 1e-9
assert abs(splines(t, k, 7.0, left=True).sum() - 1) < 1e-12
simple = [float(j) for j in range(9)]
sum_outside = sum(definition(simple[i:i + 5], 1.5) for i in range(5))
sum_inside = sum(definition(simple[i:i + 5], 3.5) for i in range(5))
assert abs(sum_inside - 1) < 1e-9 and sum_outside < 0.9

# Derivative jumps at every knot of every spline. Reconstructing third
# derivatives from samples amplifies rounding, hence the tolerance 1e-7.
edges = [-1.0] + breaks + [8.0]
largest_jump = {xi: np.zeros(k) for xi in breaks}
for own in own_knots:
    for j in range(1, len(edges) - 1):
        xi = edges[j]
        m = own.count(xi)
        if m == 0:
            continue
        jump = (piece_derivatives(own, xi, edges[j + 1], xi)
                - piece_derivatives(own, edges[j - 1], xi, xi))
        others = prod(xi - s for s in own if s != xi)
        predicted = ((-1) ** (k - m + 1) * (own[-1] - own[0])
                     * factorial(k - 1) / (factorial(m - 1) * others))
        assert np.all(np.abs(jump[:k - m]) < 1e-7)
        assert abs(jump[k - m] - predicted) < 1e-7 * max(1, abs(predicted))
        assert abs(predicted) > 1e-3
        largest_jump[xi] = np.maximum(largest_jump[xi], np.abs(jump))

# Derivatives at the k-fold left end: row = spline, column = derivative order.
end_matrix = np.array([piece_derivatives(own_knots[i], 0.0, 1.0, 0.0)
                       for i in range(k)])
for i in range(k):
    assert np.all(np.abs(end_matrix[i, :i]) < 1e-7)
    assert abs(end_matrix[i, i]) > 1e-3

# Delta shell.
g, r0, R = 1.0, 2.0, 10.0


def shell_knots(h, m, extra=()):
    inner = list(np.arange(1, round(R / h)) * h)
    return sorted([0.0] * k + inner + [r0] * (m - 1) + list(extra) + [R] * k)


def shell_ground(knots, keep_first=False):
    size = len(knots) - k
    H, S = np.zeros((size, size)), np.zeros((size, size))
    nodes, weights = np.polynomial.legendre.leggauss(k)
    grid = sorted(set(knots))
    for lo, hi in zip(grid[:-1], grid[1:]):
        for u, w in zip(nodes, weights):
            r, dr = 0.5 * (lo + hi + u * (hi - lo)), 0.5 * w * (hi - lo)
            b, d = splines(knots, k, r), slopes(knots, k, r)
            S += dr * np.outer(b, b)
            H += 0.5 * dr * np.outer(d, d)
    at_shell = splines(knots, k, r0)
    H -= g * np.outer(at_shell, at_shell)
    use = slice(0 if keep_first else 1, size - 1)
    energy, vectors = eigh(H[use, use], S[use, use])
    c = np.zeros(size)
    c[use] = vectors[:, 0]
    kink = c @ (slopes(knots, k, r0) - slopes(knots, k, r0, left=True))
    return energy[0], kink / (c @ at_shell), c[use].size


def matching(kappa, zero_at_origin):
    inner = 1 / tanh(kappa * r0) if zero_at_origin else tanh(kappa * r0)
    return kappa * (inner + 1 / tanh(kappa * (R - r0))) - 2 * g


kappa = brentq(matching, 0.1, 2.0, args=(True,), xtol=1e-14)
kappa_free = brentq(matching, 0.1, 2.0, args=(False,), xtol=1e-14)
E_exact, E_free = -kappa ** 2 / 2, -kappa_free ** 2 / 2
runs = {(h, m): shell_ground(shell_knots(h, m))
        for h in (0.5, 0.25) for m in (1, 2, 3)}
error = {key: run[0] - E_exact for key, run in runs.items()}
control = shell_ground(shell_knots(0.5, 1, (r0 - 0.25, r0 + 0.25)))
kept = shell_ground(shell_knots(0.5, 3), keep_first=True)

assert all(e > 0 for e in error.values())
assert error[0.5, 3] < 5e-5
assert min(error[0.5, 1], error[0.5, 2]) > 100 * error[0.5, 3]
assert control[2] == runs[0.5, 3][2]
assert control[0] - E_exact > 100 * error[0.5, 3]
assert 1.5 < error[0.5, 1] / error[0.25, 1] < 2.6
assert 30 < error[0.5, 3] / error[0.25, 3] < 130
for h in (0.5, 0.25):
    assert abs(runs[h, 1][1]) < 1e-9 and abs(runs[h, 2][1]) < 1e-9
    assert abs(runs[h, 3][1] + 2 * g) < 0.05
assert abs(kept[0] - E_free) < 5e-5 and abs(E_free - E_exact) > 1e-3

print("order k =", k, "; number of splines n =", n)
print("knots (dimensionless):", *[f"{s:g}" for s in t])
print("nonzero splines at x = 1.5, as index:value (index from 1)")
for q in range(1, k + 1):
    row = splines(t, q, 1.5)
    print(f" order {q}:", *[f"{i + 1}:{v:.6f}" for i, v in enumerate(row) if v])
row = slopes(t, k, 1.5)
print(" slopes, order 4:", *[f"{i + 1}:{row[i]:.6f}" for i in range(n) if row[i]])
print(f"max |recursion - definition| = {gap_recursion:.1e}")
print(f"max |slope formula - definition| = {gap_slope:.1e}")
print(f"max |sum of splines - 1| = {gap_unity:.1e}")
print("simple knots 0..8, k = 4: sum of splines at x = 1.5 and 3.5:",
      f"{sum_outside:.6f} {sum_inside:.6f}")
print("largest |jump| over all splines, derivative orders 0 1 2 3")
for xi in breaks[1:-1]:
    print(f" knot {xi:g}, multiplicity {t.count(xi)}:",
          *[f"{v:.4f}" for v in largest_jump[xi]])
print("right-hand derivatives at x = 0, orders 0 1 2 3")
for i in range(k):
    print(f" spline {i + 1}:", *[f"{v + 0.0:.4f}" for v in
                               np.where(abs(end_matrix[i]) < 1e-7, 0, end_matrix[i])])
print(f"shell: g = {g:g} hartree bohr, r0 = {r0:g} bohr, R = {R:g} bohr")
print(f"matching root kappa = {kappa:.8f} 1/bohr")
hartree_ev = physical_constants["Hartree energy in eV"][0]
print(f"matching energy = {E_exact:.8f} hartree = {E_exact * hartree_ev:.5f} eV")
print("spacing (bohr), knots at r0, splines used, energy (hartree),",
      "error (hartree), slope jump / P(r0) (1/bohr)")
for (h, m), (energy, ratio, size) in runs.items():
    shown = 0.0 if abs(ratio) < 1e-9 else ratio
    print(f" {h:g} {m} {size} {energy:.8f} {error[h, m]:.3e} {shown:.5f}")
print(f"error ratio on halving spacing: m=1 {error[0.5, 1] / error[0.25, 1]:.2f},",
      f"m=2 {error[0.5, 2] / error[0.25, 2]:.2f},",
      f"m=3 {error[0.5, 3] / error[0.25, 3]:.1f}")
print("control, spacing 0.5 bohr, extra simple knots at 1.75 and 2.25 bohr:")
print(f" splines {control[2]}, energy {control[0]:.8f} hartree,",
      f"error {control[0] - E_exact:.3e} hartree")
print(f"first spline kept (spacing 0.5 bohr, m=3): {kept[0]:.8f} hartree")
print(f"matching energy for zero slope at origin: {E_free:.8f} hartree")
print("checks complete")
```

Printed output:

```
order k = 4 ; number of splines n = 15
knots (dimensionless): 0 0 0 0 1 2 2 3 3 3 5 5 5 5 6 7 7 7 7
nonzero splines at x = 1.5, as index:value (index from 1)
 order 1: 5:1.000000
 order 2: 4:0.500000 5:0.500000
 order 3: 3:0.125000 4:0.625000 5:0.250000
 order 4: 2:0.031250 3:0.250000 4:0.656250 5:0.062500
 slopes, order 4: 2:-0.187500 3:-0.750000 4:0.562500 5:0.375000
max |recursion - definition| = 9.4e-13
max |slope formula - definition| = 1.6e-12
max |sum of splines - 1| = 5.8e-13
simple knots 0..8, k = 4: sum of splines at x = 1.5 and 3.5: 0.500000 1.000000
largest |jump| over all splines, derivative orders 0 1 2 3
 knot 1, multiplicity 1: 0.0000 0.0000 0.0000 12.0000
 knot 2, multiplicity 2: 0.0000 0.0000 12.0000 18.0000
 knot 3, multiplicity 3: 0.0000 4.5000 12.0000 18.0000
 knot 5, multiplicity 4: 1.0000 3.0000 9.0000 10.5000
 knot 6, multiplicity 1: 0.0000 0.0000 0.0000 12.0000
right-hand derivatives at x = 0, orders 0 1 2 3
 spline 1: 1.0000 -3.0000 6.0000 -6.0000
 spline 2: 0.0000 3.0000 -9.0000 10.5000
 spline 3: 0.0000 0.0000 3.0000 -6.0000
 spline 4: 0.0000 0.0000 0.0000 1.5000
shell: g = 1 hartree bohr, r0 = 2 bohr, R = 10 bohr
matching root kappa = 0.98017244 1/bohr
matching energy = -0.48036900 hartree = -13.07151 eV
spacing (bohr), knots at r0, splines used, energy (hartree), error (hartree), slope jump / P(r0) (1/bohr)
 0.5 1 21 -0.40977568 7.059e-02 0.00000
 0.5 2 22 -0.40977583 7.059e-02 0.00000
 0.5 3 23 -0.48036885 1.563e-07 -1.99791
 0.25 1 41 -0.44326449 3.710e-02 0.00000
 0.25 2 42 -0.44326449 3.710e-02 0.00000
 0.25 3 43 -0.48036900 2.842e-09 -1.99973
error ratio on halving spacing: m=1 1.90, m=2 1.90, m=3 55.0
control, spacing 0.5 bohr, extra simple knots at 1.75 and 2.25 bohr:
 splines 23, energy -0.44264271 hartree, error 3.773e-02 hartree
first spline kept (spacing 0.5 bohr, m=3): -0.51725042 hartree
matching energy for zero slope at origin: -0.51725063 hartree
checks complete
```
